# Apex motion during conformal growth in a V-shaped groove

A long groove is cut into a solid and then coated from the vapour. In a cross-section perpendicular to the groove, the axis of the groove is the $y$ axis and the walls are

$$y=|x|\cot\alpha ,\qquad 0<\alpha<90^\circ ,$$

with solid below and vapour above. The half-angle $\alpha$ is measured from the axis to a wall, so a small $\alpha$ means a narrow groove. Growth is conformal: every element of the surface advances along its own normal, towards the vapour, at the same constant speed $v$. After a time $t$ the film on a plane surface has thickness $h=vt$. Until part (d) the walls are taken as unbounded.

## (a) Where do the two coated walls meet?

**Question.** Displace each wall by $h$ along its normal. Find the point where the displaced walls meet, and its speed.

**Solution.** The right-hand wall has the unit tangent $(\sin\alpha,\cos\alpha)$. The unit vector perpendicular to it with a positive $y$ component is

$$\mathbf n=(-\cos\alpha,\ \sin\alpha),$$

which points up and towards the axis, hence into the vapour. A wall point $(x,\,x\cot\alpha)$ moves to

$$X=x-h\cos\alpha,\qquad Y=x\cot\alpha+h\sin\alpha .$$

Insert $x=X+h\cos\alpha$ into the second equation:

$$Y=X\cot\alpha+h\,\frac{\cos^2\alpha}{\sin\alpha}+h\sin\alpha
=X\cot\alpha+\frac{h}{\sin\alpha}.$$

The last step uses $\cos^2\alpha+\sin^2\alpha=1$. The left-hand wall is the mirror image, $Y=-X\cot\alpha+h/\sin\alpha$. The two lines meet at $X=0$, at the height

$$y_a=\frac{h}{\sin\alpha},\qquad \frac{dy_a}{dt}=\frac{v}{\sin\alpha}.$$

As $\alpha\to90^\circ$ the groove becomes a plane and the speed becomes $v$. As $\alpha\to0$ the speed diverges, because two nearly parallel walls meet along a great length almost at once. What moves so fast is an intersection, not a piece of material.

## (b) Is the meeting point really the surface?

**Question.** The same construction could be applied to a ridge, $y=-|x|\cot\alpha$, and would give the same speed. Decide in each case whether the intersection is the true apex.

**Solution.** A rule is needed for corners, where the normal is undefined. Treat a corner as the limit of a slightly rounded one. Growth at speed $v$ then fills every vapour point that lies within a distance $v\,dt$ of the solid, and repeating this over a time $t$ fills every point within $h=vt$ of the original solid. On a smooth surface this is the stated displacement along the normal, as long as the displaced parts do not cross.

For the groove, take the axis point $(0,y)$ with $y>0$. Its perpendicular distance to a wall is $y\sin\alpha$, and the foot of the perpendicular lies a distance $y\cos\alpha>0$ up the wall from the corner. The foot is therefore on the real wall, not on its continuation into the solid. The point is coated when $y\sin\alpha\le h$, so the surface is at $y=h/\sin\alpha$, as in part (a).

For the ridge, the squared distance from $(0,y)$ to a flank point is

$$x^2+\left(y+|x|\cot\alpha\right)^2\ \ge\ y^2 ,$$

with equality at $x=0$. The nearest solid point is the tip, and the surface is at $y=h$. The flank lines would meet at $h/\sin\alpha$, but that point is farther than $h$ from any solid and is still vapour. The ridge acquires a round top of radius $h$ and rises at $v$. The result of part (a) thus belongs to a corner at which the vapour fills an angle of less than $180^\circ$.

The same distinction appears in the equation for the height $y(x,t)$. A surface element of slope $y_x$ is tilted by an angle $\theta$ with $\cos\theta=1/\sqrt{1+y_x^2}$. A normal advance $v\,dt$ raises the surface at fixed $x$ by $v\,dt/\cos\theta$, so

$$\frac{\partial y}{\partial t}=v\sqrt{1+\left(\frac{\partial y}{\partial x}\right)^2}.$$

On both sides of the groove's apex $|y_x|=\cot\alpha$, and $\sqrt{1+\cot^2\alpha}=1/\sin\alpha$. At the rounded top of the ridge $y_x=0$, which gives $v$.

The distance rule was also evaluated numerically for five half-angles from $10^\circ$ to $80^\circ$, at film thicknesses of 20 and 30 nm. The apex height agreed with $h/\sin\alpha$ to a relative error below $10^{-6}$.

## (c) What if the bottom is not sharp?

**Question.** Let the bottom be an arc of radius $\rho$ that joins both walls tangentially. How does it rise?

**Solution.** The centre of the arc is at distance $\rho$ from both walls, so it lies on the axis at $y_c=\rho/\sin\alpha$. The bottom starts at $\rho/\sin\alpha-\rho$. While $h<\rho$, growth towards the centre reduces the radius to $\rho-h$, and the bottom is at

$$y_b=\frac{\rho}{\sin\alpha}-\rho+h .$$

It rises at $v$ only. At $h=\rho$ the arc has shrunk to a point at $y_b=\rho/\sin\alpha$, which is where the apex of a sharp groove would be at that thickness.

To follow the later motion, take an axis point a distance $d>0$ above the centre. Its squared distance to the arc point at angle $\varphi$ from the downward direction is $\rho^2+d^2+2\rho d\cos\varphi$. This is smallest at the largest $|\varphi|$, that is, at the ends of the arc, which belong to the walls. The walls therefore decide when the point is coated, and the apex follows $h/\sin\alpha$ from then on. The rounded bottom starts higher, rises more slowly, and leaves no lasting trace in the apex height. This holds if the arc ends below the top of the walls and the walls are still plane at the apex when $h=\rho$.

## (d) How long does the law last in a groove of finite width?

**Question.** The groove now has an opening $W$ and is surrounded by a flat field. Find the thickness at which the law of part (a) ends, and the motion afterwards.

**Solution.** The depth and the wall length are

$$H=\frac W2\cot\alpha,\qquad L=\frac{W}{2\sin\alpha}.$$

By part (b), the foot of the perpendicular from the apex is at $y_a\cos\alpha=h\cot\alpha$ along the wall. It reaches the shoulder when $h\cot\alpha=L$, hence at

$$h^*=L\tan\alpha=\frac{W}{2\cos\alpha}.$$

Beyond this thickness the nearest solid points to the apex are the shoulders $(\pm W/2,\,H)$. Setting their distance equal to $h$ gives $(y_a-H)^2+W^2/4=h^2$. The apex is above the original field level, so the positive root applies:

$$y_a=H+\sqrt{h^2-\frac{W^2}{4}},\qquad
\frac{dy_a}{dt}=\frac{v\,h}{\sqrt{h^2-W^2/4}} .$$

At $h=h^*$ the root is $(W/2)\sqrt{1/\cos^2\alpha-1}=(W/2)\tan\alpha$. The speed is then

$$v\,\frac{W/(2\cos\alpha)}{(W/2)\tan\alpha}=\frac{v}{\sin\alpha},$$

so it changes without a jump, and it falls towards $v$ as $h$ grows.

The late motion obeys the same local law. The surface at the apex now consists of two shoulder arcs of radius $h$, whose slopes there are $\pm(W/2)/\sqrt{h^2-W^2/4}$. If $\beta$ is the half-angle between them, $\cot\beta$ is the magnitude of this slope and $\sin\beta=\sqrt{h^2-W^2/4}/h$. The speed is $v/\sin\beta$, with $\beta$ opening from $\alpha$ towards $90^\circ$.

The field is at height $H+h$. The remaining dimple has the depth

$$D=H+h-y_a=
\begin{cases}
H-h\left(\dfrac1{\sin\alpha}-1\right), & h\le h^*,\\[2mm]
h-\sqrt{h^2-W^2/4}, & h\ge h^*.
\end{cases}$$

Multiplying the second line above and below by $h+\sqrt{h^2-W^2/4}$ gives

$$D=\frac{W^2/4}{h+\sqrt{h^2-W^2/4}}\ \longrightarrow\ \frac{W^2}{8h}\qquad(h\gg W/2).$$

Conformal growth makes the dimple shallow but does not remove it at any finite thickness.

## (e) Does the fast apex need extra material?

**Question.** Compare the deposited area in the cross-section with the length of the exposed surface, for $h<h^*$.

**Solution.** Consider a section whose flat parts have total length $B$. The film consists of three kinds of region.

- On the flat parts it has area $Bh$.
- On each wall it is a trapezoid of height $h$, with base $L$ and exposed side $L-h\cot\alpha$. Its area is $Lh-\tfrac12h^2\cot\alpha$.
- At each shoulder it is a circular sector of radius $h$. The normals of field and wall differ by $\pi/2-\alpha$, so its area is $\tfrac12h^2(\pi/2-\alpha)$.

The total area is

$$A=Bh+2Lh-h^2\cot\alpha+h^2\left(\frac\pi2-\alpha\right),$$

and its derivative is

$$\frac{dA}{dh}=B+2\left(L-h\cot\alpha\right)+2h\left(\frac\pi2-\alpha\right).$$

The right-hand side is the length of the exposed surface: flat parts, shortened walls and two arcs. Each unit of surface length therefore receives the same amount of material, and none is added at the apex. The total length even decreases with $h$, since $\cot\alpha=\tan(\pi/2-\alpha)>\pi/2-\alpha$.

## (f) When is growth from a vapour conformal?

**Question.** Molecules cross the groove without colliding with one another. They arrive isotropically from above, react with probability $s$ at each wall collision, and otherwise leave again with a cosine distribution. Find the flux near the corner relative to the flux $F_0$ on the open field.

**Solution.** First find how cosine emission is distributed over the angle $\varphi$ from the normal, as seen in the cross-section. Let $u_n$, $u_t$ and $u_z$ be the components of the unit direction vector along the normal, along the wall in the cross-section, and along the groove. The cosine law means that $(u_t,u_z)$ is uniformly distributed over the unit disc. At fixed $u_z$, $u_t$ is uniform between $\pm\sqrt{1-u_z^2}$, and $u_t=\sin\varphi\,\sqrt{1-u_z^2}$. The fraction emitted below a given angle $\varphi$ is therefore $\tfrac12(1+\sin\varphi)$, whatever $u_z$ is.

From a point on one wall, the opposite wall of an unbounded groove extends from the direction of the corner, $\varphi=-90^\circ$, to the direction parallel to that wall. This direction makes an angle $2\alpha$ with the emitting wall, so $\varphi=90^\circ-2\alpha$. The fraction that strikes the opposite wall is

$$\tfrac12\left[1+\sin(90^\circ-2\alpha)\right]=\tfrac12(1+\cos2\alpha)=\cos^2\alpha ,$$

and the fraction $\sin^2\alpha$ escapes. Arriving molecules carry the same angular weights, so the direct flux from the vapour is $F_0\sin^2\alpha$. These fractions do not depend on position, so a uniform flux $F$ satisfies the balance

$$F=F_0\sin^2\alpha+(1-s)\cos^2\alpha\,F .$$

Collecting $F$ gives $F(\sin^2\alpha+s\cos^2\alpha)=F_0\sin^2\alpha$, or

$$\frac{F}{F_0}=\frac{1}{1+s\cot^2\alpha}.$$

In a finite groove this is the value at the corner, from which the walls look unbounded. Within this transport model, growth near the corner is conformal if $s\cot^2\alpha\ll1$. A small reaction probability is not sufficient by itself, because a narrow groove has a large $\cot^2\alpha$. In the opposite limit $s=1$ the corner receives just the direct flux, $F_0\sin^2\alpha$.

## (g) An oxide film in a silicon groove

**Question.** A groove in a (001) silicon wafer has {111} walls and an opening of 400 nm. An oxide film grows at 10 nm/min on the field. Describe the filling, and estimate what the model leaves out.

**Solution.** The angle between [111] and [001] has the cosine $1/\sqrt3$, which is a wall tilt of $54.74^\circ$ from the wafer plane. Hence $\alpha=35.26^\circ$, $\sin\alpha=1/\sqrt3=0.577$ and $\cot^2\alpha=2$. The depth is $H=200\sqrt2=282.8$ nm, and the apex speed is

$$\frac{10}{0.57735}=17.3\ \text{nm/min}=0.289\ \text{nm/s}.$$

The plane-wall stage ends at $h^*=200/\cos\alpha=244.9$ nm, after 24.5 min. For 40 min, part (d) gives $y_a=282.8+\sqrt{400^2-200^2}=629.3$ nm.

| Time (min) | Film (nm) | Apex height (nm) | Dimple (nm) | Apex speed (nm/min) |
|---|---|---|---|---|
| 15 | 150.0 | 259.8 | 173.0 | 17.3 |
| 24.5 | 244.9 | 424.3 | 103.5 | 17.3 |
| 40 | 400.0 | 629.3 | 53.6 | 11.5 |

At 15 min the film measured vertically above the original corner is 259.8 nm thick, although its thickness normal to the walls is 150 nm. At 40 min the limiting form $W^2/(8h)$ gives 50 nm for the dimple, against the full value of 53.6 nm.

The material balance can be followed at 15 min for a section 800 nm wide, so that $B=400$ nm. Each wall has lost $150\sqrt2=212.1$ nm, and $\pi/2-\alpha=0.9553$. The exposed length is

$$400+2(346.4-212.1)+2(150)(0.9553)=955.2\ \text{nm}.$$

The area deposited per unit thickness, found from numerical profiles, is also 955.2 nm. A separate solution of the front equation of part (b), on a grid of 0.5 nm spacing, gives apex heights of 259.8 nm at 15 min and 628.4 nm at 40 min. The second is 0.9 nm below the formula. This gap is grid error: it is about 1.7 nm at a spacing of 1 nm and about 0.5 nm at 0.25 nm.

The growth rate is of the order met in low-pressure deposition of oxide from tetraethoxysilane. Rough typical conditions are 1000 K, 0.5 Torr and $s=0.03$; the last is an effective value that varies with the process. It cannot be the reaction probability of the precursor itself, which at this pressure would then deposit about $3\times10^4$ nm/min, some 3000 times the rate assumed here. The flux model is therefore applied to a reactive intermediate, assumed to be formed in the gas and present only in a small amount. Consider first the assumption of uniform flux. Here $s\cot^2\alpha=0.06$, so the corner receives $1/1.06=0.943$ of the field flux, a deficit of 5.7 %. A numerical solution of the flux balance for the finite groove gives the same corner value, and 0.990 at the top of the wall. If this initial flux is held fixed as a function of $x$ while the front advances, the apex at 15 min is at 251.8 nm instead of 259.8 nm, a loss of 3.1 %. The loss is smaller than the corner deficit because the growth that reaches the apex starts higher on the walls and crosses regions of larger flux. This is an estimate, since the flux changes as the groove fills; letting it follow the changing profile moves the apex to about 252.4 nm, a loss of 2.8 %.

The other effects can be sized for the same conditions.

- **Wall angle.** A half-angle smaller by $1^\circ$ gives 17.8 nm/min, and one larger by $1^\circ$ gives 16.9 nm/min. Either is a change of about 2.5 %, comparable with the loss from depletion.
- **Gas collisions.** For a molecular diameter of 0.8 nm the mean free path is about 73 µm, some 180 times the opening. An intermediate of similar size has a mean free path of the same order, so neglecting collisions inside the groove is justified.
- **Rounded bottom.** With $\rho=20$ nm the bottom starts 14.6 nm above the sharp corner and joins the sharp trajectory after 2 min.
- **Capillarity.** With a surface energy $\gamma$ of 0.3 J/m² and the volume $\Omega$ of one SiO₂ unit, the length $\gamma\Omega/(k_BT)$ is about 1 nm. At a radius of curvature of this size the chemical potential shifts by about $k_BT$. The length does not predict the radius of the apex, which would also depend on how far material moves along the surface during growth.

The input values used here are set in the program.

## Computed results

```
half-angle alpha = 35.264 deg
wall tilt from wafer plane = 54.736 deg
sin(alpha) = 0.57735
1/sin(alpha) = 1.73205
groove opening W = 400 nm
groove depth H = 282.84 nm
wall length L = 346.41 nm
field growth speed v = 10.0 nm/min
apex speed v/sin(alpha) = 17.321 nm/min
apex speed = 0.2887 nm/s
plane-wall stage ends at h* = 244.95 nm
plane-wall stage ends at t* = 24.49 min
t = 15.00 min: film thickness = 150.00 nm
  apex height = 259.81 nm
  field height = 432.84 nm
  dimple depth = 173.04 nm
  apex speed = 17.321 nm/min
t = 24.49 min: film thickness = 244.95 nm
  apex height = 424.26 nm
  field height = 527.79 nm
  dimple depth = 103.53 nm
  apex speed = 17.321 nm/min
t = 40.00 min: film thickness = 400.00 nm
  apex height = 629.25 nm
  field height = 682.84 nm
  dimple depth = 53.59 nm
  apex speed = 11.547 nm/min
distance test, speed at 15 min = 17.321 nm/min
distance test, speed at 40 min = 11.547 nm/min
largest relative error, five angles = 6.2e-07
front equation, apex at 15 min = 259.81 nm
front equation, apex at 40 min = 628.37 nm
area per thickness at 15 min = 955.15 nm
surface length at 15 min = 955.15 nm
surface length, formula = 955.15 nm
rounded bottom radius = 20 nm
rounded bottom, starting height = 14.64 nm
rounded bottom sharp after = 2.0 min
temperature = 1000 K
pressure = 0.5 Torr
reaction probability s = 0.03
corner flux / field flux, formula = 0.9434
corner flux / field flux, solved = 0.9434
wall-top flux / field flux = 0.9895
apex at 15 min, depleted flux = 251.8 nm
height loss = 3.1 %
precursor diameter = 0.8 nm
mean free path = 73 um
mean free path / opening = 182
speed, alpha - 1 deg = 17.76 nm/min
speed, alpha + 1 deg = 16.91 nm/min
oxide surface energy = 0.3 J/m^2
capillary length = 1.0 nm
```
